Zero net flow between rarefied vessels at different temperatures, part 2

A cold vessel 1 and a hot vessel 2 exchange a thin ideal gas through a small hole. The question is which pressures they reach, and what a gauge in the cold vessel says about the hot one. The vessels have absolute wall temperatures T₁ and T₂, pressures p₁ and p₂, number densities n₁ and n₂, and volumes V₁ and V₂. They contain N₁ and N₂ molecules, with N = N₁ + N₂ conserved. The hole has area A and diameter D, S is the wall area of one vessel, m is the molecular mass and k is the Boltzmann constant. Units are SI unless stated.

For a collisionless passage through a thin wall, thermalising vessel walls and A much smaller than S, the net particle flow is zero when

p₁/p₂ = √(T₁/T₂).   (1)

The velocity distribution in each vessel is

f(v) = n g(v),  g(v) = exp(−v²/w²)/(π^(3/2) w³),  w = √(2kT/m).   (2)

With v_x the velocity component through the hole, out of the vessel considered, the one-way flux is

Γ = ∫_{v_x>0} v_x f(v) d³v.   (4)

Its angular part is 2π · ½, and the result is Γ = n w/(2√π) = n v̄/4, with mean speed v̄ = √(8kT/(πm)). The net flow, positive from 1 to 2, is

J = A(Γ₁ − Γ₂) = [A/√(2π m k)] · (p₁/√T₁ − p₂/√T₂).   (9)

For closed vessels,

dN₁/dt = −J = −a₁N₁ + a₂N₂,  a₁ = A v̄₁/(4V₁),  a₂ = A v̄₂/(4V₂).   (13)

N₁(t) − N₁* = [N₁(0) − N₁*] exp(−t/τ),  1/τ = (A/4)(v̄₁/V₁ + v̄₂/V₂).   (14)

An asterisk marks the final, balanced value, and τ is the relaxation time of both pressures.

The results were also checked with a particle simulation of two cubes with diffusely emitting walls, T₂ = 4T₁ and A/S = 0.0067.

### The final pressures

The ideal gas law turns the conservation of N into

p₁V₁/T₁ + p₂V₂/T₂ = kN = constant.   (15)

Suppose that both vessels start at the pressure p₀, and write r = √(T₁/T₂). Inserting the final relation p₁* = r p₂* gives

p₂* = p₀ (V₁/T₁ + V₂/T₂)/(r V₁/T₁ + V₂/T₂),  p₁* = r p₂*.   (16)

For T₁ < T₂ we have r < 1, so p₂* exceeds p₀. Molecules leave the cold vessel and are heated by the walls of the hot one. The number of molecules is conserved, but the sum of the two pressures in general is not. By (15), the sum stays constant during this change only if V₁/T₁ = V₂/T₂.

### Energy carried by the streams

Each crossing molecule carries translational energy ½mv². The energy flux is the flux integral with this extra factor:

E = ∫_{v_x>0} ½mv² v_x f(v) d³v.

The angular part is again 2π · ½ = π. The speed integral now contains v⁵. With s = v²/w²,

∫₀^∞ v⁵ exp(−v²/w²) dv = ½ w⁶ ∫₀^∞ s² exp(−s) ds = w⁶,

because the last integral equals 2. Hence

E = n · π · ½m · w⁶/(π^(3/2) w³) = n m w³/(2√π).

Division by Γ = n w/(2√π) gives the mean energy per crossing molecule:

E/Γ = m w² = 2kT.   (17)

This exceeds the mean translational energy 3kT/2 of the gas in the vessel. The two velocity components parallel to the wall contribute kT/2 each, as in the gas. The normal component contributes kT instead of kT/2, because fast approaching molecules reach the hole more often.

The particle simulation recorded the energies of the molecules that crossed. Their means were 1.997 kT₁ from the cold side and 1.994 kT₂ from the hot side. The test required agreement with 2kT within 1.5 per cent, relative to 2kT.

When the particle flow is balanced, Γ₁ = Γ₂ = Γ. The heat flow carried by the gas from hot to cold is then

H = A(2kT₂Γ − 2kT₁Γ) = 2k(T₂ − T₁)AΓ.   (18)

To keep the state steady, the hot walls must supply this power to the gas and the cold walls must remove it. Thermal radiation through the hole is a separate heat flow and is not included in H. If the molecules also have internal energy, with mean e(T) set by the walls and independent of velocity, the heat flow gains the term [e(T₂) − e(T₁)]AΓ. The condition for zero particle flow is unchanged.

The translational energy flow would vanish for T₁Γ₁ = T₂Γ₂, which means p₁√T₁ = p₂√T₂. This is compatible with zero particle flow when T₁ = T₂, and not otherwise.

### Worked example

The gas is a model of structureless molecules with mass 30 u and collision diameter d = 0.40 nm. Two cubic vessels of 1 litre are held at 300 K and 1200 K. They are joined by a circular hole of diameter 1 mm and area 0.7854 mm². Both start at 0.12 Pa. The digits below allow the arithmetic to be followed; they do not express the accuracy of the free-molecular model.

The mean speeds are 460.1 m/s and 920.3 m/s. Fourfold temperature doubles the speed. At the start the flow from the cold side is 2.618 × 10¹⁵ molecules per second and that from the hot side is 1.309 × 10¹⁵ per second. The net flow is therefore

J = (2.618 − 1.309) × 10¹⁵ = 1.309 × 10¹⁵ per second,

directed from cold to hot, although the pressures are equal.

With V₁ = V₂ = 10⁻³ m³, equation (14) gives

1/τ = (7.854 × 10⁻⁷/4) · (460.1 + 920.3)/10⁻³ = 0.271 per second,

so τ = 3.69 s. A molecule at the cold mean speed travels the length of one side in 0.217 ms. The exchange through the hole is thus slow compared with the motion inside the vessel.

For equal volumes, multiply the numerator and denominator of (16) by T₂. With T₂/T₁ = 4 and r = ½,

p₂* = 0.12 · (4 + 1)/(½ · 4 + 1) = 0.20 Pa,  p₁* = ½ · 0.20 = 0.10 Pa.

In mbar these are 2.0 × 10⁻³ and 1.0 × 10⁻³. After one relaxation time the remaining deviations are reduced by 1/e:

p₁(τ) = 0.10 + 0.02/e = 0.107 Pa,  p₂(τ) = 0.20 − 0.08/e = 0.171 Pa.

The final densities are 2.414 × 10¹⁹ m⁻³ in the cold vessel and 1.207 × 10¹⁹ m⁻³ in the hot one. The flow from the cold side is

A n₁v̄₁/4 = 7.854 × 10⁻⁷ · 2.414 × 10¹⁹ · 460.1/4 = 2.18 × 10¹⁵ per second.

On the hot side half the density and twice the speed give the same value. The heat flow (18) is

H = 2 · 1.381 × 10⁻²³ · 900 · 2.181 × 10¹⁵ = 5.4 × 10⁻⁵ W,

or 54 µW. This is only the part carried by the gas. If both vessels act as black cavities, radiation through the hole carries σA(T₂⁴ − T₁⁴) = 0.092 W, where σ is the Stefan–Boltzmann constant. This is about 1700 times as much. Particle exchange continues in both directions even though the pressures no longer change.

### Mean free path and the collisionless condition

Two molecules of diameter d collide when their centres come within d of each other. Relative to a chosen molecule, the others sweep out a cross-section πd² at the mean relative speed. To find this speed, take two independent velocities a and b from the same Maxwell distribution and define

c = (a − b)/√2,  C = (a + b)/√2.

This is a rotation in the six-dimensional space of the two velocities, and a² + b² = c² + C². The joint distribution, proportional to exp[−(a² + b²)/w²], therefore gives c the same Maxwell distribution as a. The relative velocity is √2 c, so its mean magnitude is √2 v̄. Sampling of random pairs gave the factor 1.412, compared with √2 = 1.414.

The collision rate of one molecule is n π d² √2 v̄. Dividing the mean speed by this rate gives the mean free path

ℓ = 1/(√2 π d² n) = kT/(√2 π d² p).   (19)

For the cold vessel at the start,

ℓ = 1.381 × 10⁻²³ · 300/[√2 π (0.40 × 10⁻⁹)² · 0.12] = 0.0486 m.

The hot vessel starts at 194 mm. The final values are 58 mm and 117 mm. The smallest of these four is about 49 times the hole diameter. A molecule travelling a distance D through gas of this density collides with a probability of roughly D/ℓ, or 2 per cent. This indicates the scale on which collisions may matter here; it is neither a calculated correction to (1) nor a bound on it.

When ℓ is no longer large compared with D, molecules are scattered near the hole and the streams cannot be subtracted independently. Equation (9) then loses its basis. In the opposite limit, a wide opening filled with a continuum gas at rest, an isotropic pressure and no body force, the force on each gas element is −∇p per unit volume. This must vanish, so the pressures are equal.

A pressure difference across the small hole does not violate momentum conservation. In the plane of the hole the two streams carry the momentum fluxes p₁/2 and p₂/2 in the sense of pressure, with sum (p₁ + p₂)/2. In the plane of the hole the normal stresses are equal in all directions, but a short distance away the stress along the axis differs from that across it. The force on a gas element near the hole is therefore not given by the gradient of a single isotropic pressure, and the pressures on the two sides need not be equal.

### Sources, thick holes and imperfect walls

A gas source in the gauge vessel changes the reading. Suppose that the walls of vessel 1 release Q molecules of the same gas per unit time, and that a pump keeps p₂ constant. In the steady state these molecules leave through the hole, so J = Q and Γ₁ = Γ₂ + Q/A. Since Γ₁/Γ₂ = (p₁/p₂)√(T₂/T₁),

p₁ = p₂ √(T₁/T₂) · [1 + Q/(AΓ₂)].   (20)

A net absorption in vessel 1 has negative Q and lowers p₁. At the final hot-side flow of the example, 2.18 × 10¹⁵ per second, a source of 2.2 × 10¹³ per second raises the cold pressure by 1 per cent. For a given source, a larger hole reduces this error, as long as the hole remains small compared with both the mean free path and the vessel.

A hole in a thick wall is a short channel, and some entering molecules return to the side from which they came. Let W₁ and W₂ be the probabilities of passing from each side. Then

J = A(W₁Γ₁ − W₂Γ₂).

Suppose that the channel is mirror-symmetric about its middle, that there are no collisions in the gas, and that the channel walls re-emit molecules in directions independent of their speed and of the wall temperature. The two streams enter with the same angular distribution, and reflection turns one problem into the other. Hence W₁ = W₂, and condition (1) survives, although the flow and the relaxation rate are reduced by this factor. If scattering in the channel depends on speed or temperature, this argument does not apply.

Incomplete thermalisation can be estimated with a simple wall model. At each impact a molecule is thermalised with probability α and otherwise reflected without change of speed. A molecule arriving from the other vessel then needs on average 1/α impacts to acquire the local temperature. Of all impacts on the vessel boundary, a fraction A/S falls on the hole. The share of impacts by molecules that still carry the foreign temperature is therefore about A/(αS) when this ratio is small. In the example A/S = 1.3 × 10⁻⁵, so even α = 0.1 gives a share of about 10⁻⁴. With a large hole or a small α, the gas temperature can differ from the wall temperature, and wall temperatures may no longer be inserted in (1).

### Using the result

Suppose that the passage is collisionless, the walls thermalise the gas, and sources in the gauge vessel are negligible. To infer the pressure of a hot chamber from a gauge that measures the true pressure in the cold vessel, solve (1) for p₂:

p₂ = p₁ √(T₂/T₁).   (21)

Both temperatures must be absolute. In the example the reading of 0.10 Pa at 300 K gives 0.10 · √4 = 0.20 Pa at 1200 K. Taking the reading as the chamber pressure would give a value 50 per cent too low, relative to the true pressure.

Small temperature errors enter with half their relative size. Taking the logarithm of (21) and then its differential gives

δp₂/p₂ = δp₁/p₁ + ½(δT₂/T₂ − δT₁/T₁).   (22)

An error of 1 per cent in T₂ alone changes the inferred pressure by 0.5 per cent.

The correction applies after the flow has settled. In the example the hot pressure approaches 0.20 Pa with a deviation of 0.08 exp(−t/τ) Pa. This deviation falls to 1 per cent of the final pressure when exp(−t/τ) = 0.002/0.08 = 1/40, which gives t = τ ln 40 = 13.6 s. During the transient, the net flow should be calculated from (9) and the particle numbers advanced with (13). The numerical output lists the main values of the example and the results of the checks.

Calculated quantities

```
molecular mass: 30.0 u = 4.9816e-26 kg
collision diameter: 0.40 nm
temperatures cold, hot: 300, 1200 K
volume of each vessel: 1.000 litre
aperture diameter: 1.00 mm
aperture area: 0.7854 mm^2
aperture area / wall area of one vessel: 1.309e-05
starting pressure in both: 0.120 Pa
mean speed cold, hot: 460.1, 920.3 m/s
vessel side / mean speed, cold: 0.217 ms
mean free path at start cold, hot: 48.6, 194.2 mm
mean free path at end cold, hot: 58.3, 116.5 mm
smallest mean free path / aperture diameter: 48.6
start, flow cold to hot: 2.6175e+15 1/s
start, flow hot to cold: 1.3088e+15 1/s
start, net flow cold to hot: 1.3088e+15 1/s
zero-flow p_cold/p_hot, 300 K and 400 K, from root: 0.86603
zero-flow p_cold/p_hot, 300 K and 600 K, from root: 0.70711
zero-flow p_cold/p_hot, 300 K and 1200 K, from root: 0.50000
relaxation time: 3.689 s
pressures after one relaxation time cold, hot: 0.1074, 0.1706 Pa
final pressures cold, hot: 0.1000, 0.2000 Pa
final pressures cold, hot: 1.000e-03, 2.000e-03 mbar
final density cold: 2.4143e+19 1/m^3
final density hot: 1.2072e+19 1/m^3
final flow in each direction: 2.1813e+15 1/s
final heat flow hot to cold: 54.21 microwatt
simulation, hole area / wall area of one cube: 0.0067
simulation, p_cold/p_hot: 0.504
simulation, n_cold/n_hot: 1.981
simulation, crossing energy / kT cold, hot: 1.997, 1.994
sampled mean relative speed / mean speed: 1.4122
```
